# Haydock recursion: constant limits, square-root terminator, and gap-induced oscillation: test program

```python
"""
Result under test: for a one-band local density of states (LDOS)
  w(E) = g(E) sqrt(4 b^2 - (E-a)^2), g continuous and positive,
the recursion coefficients a_n, b_n tend to a, b (centre a, width 4b).
The constant tail has the resolvent
  t(E) = [E - a - sqrt((E-a)^2 - 4 b^2)] / (2 b^2).
A gap between two bands prevents convergence; symmetric gaps give period two.
Symbols: a_n = chain site energies (n = 0, 1, ...), b_n = link n-1 to n
(array b[0] is b_1), z = complex energy, eta = Im z, G = resolvent on site 0.
Lattice energies are in units of the hopping t; other models use unit energy.
"""
import numpy as np
from scipy.integrate import simpson
from scipy.linalg import eigh_tridiagonal
from scipy.special import j0


def recursion(apply_h, start, levels):
    """Three-term recursion; returns a_0..a_(levels-1), b_1..b_levels."""
    current = start / np.linalg.norm(start)
    previous = np.zeros_like(current)
    link = 0.0
    a_list, b_list = [], []
    for _ in range(levels):
        new = apply_h(current) - link * previous
        energy = np.vdot(current, new)
        new -= energy * current
        link = np.linalg.norm(new)
        a_list.append(energy)
        b_list.append(link)
        previous, current = current, new / link
    return np.array(a_list), np.array(b_list)


def measure_recursion(nodes, weights, levels):
    return recursion(lambda v: nodes * v, np.sqrt(weights), levels)


def green(z, a, b, tail):
    """Continued fraction closed by the resolvent 'tail' of the remaining chain."""
    value = tail
    for energy, link in zip(a[::-1], b[::-1]):
        value = 1.0 / (z - energy - link**2 * value)
    return value


def constant_tail(z, a, b):
    root = np.sqrt(z - a - 2 * b + 0j) * np.sqrt(z - a + 2 * b + 0j)
    return (z - a - root) / (2 * b**2)


def period_two_tail(z, delta, b):
    """Tail beginning on a site of energy +delta; decaying root has Im < 0."""
    x, y = z - delta, z + delta
    roots = np.roots([b**2 * x, -x * y, y])
    return roots[np.argmin(roots.imag)]


# ---- Solvable one-band weights: coefficients become exactly constant ----
centre, b_model = 0.4, 1.5
count = 2000
theta = np.arange(1, count + 1) * np.pi / (count + 1)
u = np.cos(theta)
band_nodes = centre + 2 * b_model * u
semicircle = 2 / (count + 1) * np.sin(theta)**2
phase = np.exp(1j * theta)
d_zero = 1.2
d_values = d_zero * (1 - 0.5 * phase) * (1 + 0.3 * phase)
weights = semicircle / abs(d_values)**2
a_s, b_s = measure_recursion(band_nodes, weights, 20)
assert abs(b_s[0] - b_model) > 1e-3
assert np.max(abs(a_s[3:] - centre)) < 1e-10
assert np.max(abs(b_s[2:] - b_model)) < 1e-10
norm_ratio = weights.sum() * np.prod((b_s / b_model)**2)
assert abs(norm_ratio - 1 / d_zero**2) < 1e-10
print(f"Solvable weight: a_0 = {a_s[0]:.6f}, b_1 = {b_s[0]:.6f} (unit energy)")
print(f"Solvable weight: a_5 = {a_s[5]:.6f}, b_5 = {b_s[4]:.6f} (unit energy)")

# ---- General one-band weight with a kink: convergence bounds ----
def g_function(s):
    return np.exp(0.4 * s) + 0.5 * abs(s - 0.2)


a_k, b_k = measure_recursion(band_nodes, semicircle * g_function(u), 80)
dense = np.concatenate([np.linspace(-1, 1, 20001), u, [0.2]])
for degree in (12, 40):
    rho = np.polynomial.chebyshev.Chebyshev.interpolate(
        lambda s: 1 / g_function(s), degree)
    eps = np.max(abs(rho(dense) * g_function(dense) - 1))
    assert eps < 1 and np.min(rho(dense)) > 0
    b_error = np.max(abs(b_k[degree + 1:]**2 / b_model**2 - 1))
    a_error = np.max(abs(a_k[degree + 2:] - centre))
    b_bound = 2 * eps / (1 - eps)
    a_bound = 2 * b_model * np.sqrt(b_bound)
    assert b_error <= b_bound and a_error <= a_bound
    print(f"Kinked g, degree {degree}: epsilon = {eps:.5f} (no unit)")
    print(f"  |b_n^2/b^2-1|: max {b_error:.2e}, bound {b_bound:.2e} (no unit)")
    print(f"  |a_n-a|: max {a_error:.2e}, bound {a_bound:.2e} (unit energy)")
assert abs(a_k[-1] - centre) < 2e-3 and abs(b_k[-1] - b_model) < 2e-3

# ---- Convergent coefficients: band fills, count beyond |E| = 2.02 is fixed ----
spacings, outside = [], []
for length in (200, 800):
    n = np.arange(length)
    levels = eigh_tridiagonal(0.5 * (-1.0)**n / (n + 1)**2,
                              1 + 0.3 / (n[1:])**2, eigvals_only=True)
    spacings.append(np.max(np.diff(levels[abs(levels) < 1.9])))
    outside.append(int(np.sum(abs(levels) > 2.02)))
assert spacings[1] < 0.3 * spacings[0] and spacings[1] < 0.02
assert outside[0] == outside[1]
print(f"Convergent chain, 200 and 800 sites: largest in-band spacing "
      f"{spacings[0]:.5f}, {spacings[1]:.5f} (unit energy)")

# ---- Simple cubic lattice, boundary never reached ----
depth = 40
half = depth + 2
side = 2 * half + 1
index = np.arange(side) - half
parity = (-1.0)**(index[:, None, None] + index[None, :, None]
                  + index[None, None, :])
delta = 1.0


def cubic_hamiltonian(v, stagger=0.0):
    out = stagger * parity * v
    out[1:] -= v[:-1]
    out[:-1] -= v[1:]
    out[:, 1:] -= v[:, :-1]
    out[:, :-1] -= v[:, 1:]
    out[:, :, 1:] -= v[:, :, :-1]
    out[:, :, :-1] -= v[:, :, 1:]
    return out


site = np.zeros((side, side, side))
site[half, half, half] = 1.0
pair = 0.96 * site
pair[half + 1, half, half] = 0.28
a_c, b_c = recursion(cubic_hamiltonian, site, depth)
a_p, b_p = recursion(cubic_hamiltonian, pair, depth)
b_inf = 3.0  # band from -6 to +6 in units of t
assert np.max(abs(a_c)) < 1e-12
assert np.max(abs(b_c[-10:] - b_inf)) < 0.05
assert np.max(abs(b_c[-10:] - b_inf)) < np.max(abs(b_c[2:12] - b_inf))
assert np.max(abs(a_p[-10:])) < 0.05
assert np.max(abs(b_p[-10:] - b_inf)) < 0.05
print("Simple cubic: n, b_n site orbital, a_n and b_n pair orbital (t)")
for n in (1, 2, 3, 5, 10, 20, 30, 39):
    print(f"  {n:2d}  {b_c[n-1]:.5f}  {a_p[n]:+.5f}  {b_p[n-1]:.5f}")
print(f"Pair orbital amplitudes 0.96, 0.28: a_0 = {a_p[0]:.4f} t")
print(f"Last 10 site links: max |b_n-3t| = "
      f"{np.max(abs(b_c[-10:] - b_inf)):.5f} t")

# ---- Moments of the terminated LDOS against a Brillouin-zone sum ----
keep = 20
angles = (np.arange(4000) + 0.5) * np.pi / 4000
energies = 6 * np.cos(angles)
g_axis = green(energies + 0j, a_c[:keep], b_c[:keep],
               constant_tail(energies + 0j, 0.0, b_inf))
dos_weights = -g_axis.imag / np.pi * 6 * np.sin(angles) * np.pi / 4000
k = 2 * np.pi * np.arange(12) / 12
band = -2 * (np.cos(k)[:, None, None] + np.cos(k)[None, :, None]
             + np.cos(k)[None, None, :])
for power in (0, 2, 4, 6):
    from_chain = np.sum(dos_weights * energies**power)
    from_band = np.mean(band**power)
    assert abs(from_chain - from_band) < 1e-7 * max(1, from_band)
    print(f"LDOS moment {power}: chain {from_chain:.6f}, "
          f"band sum {from_band:.6f} (t^{power})")

# ---- Terminated resolvent against an independent time integral ----
def cubic_green(z):
    times = np.linspace(0, 40 / z.imag, 100001)
    return -1j * simpson(np.exp(1j * z * times) * j0(2 * times)**3, x=times)


z = 1.0 + 0.1j
reference = cubic_green(z)
print(f"z = {z.real:.1f}+{z.imag:.1f}i t: integral G = "
      f"{reference.real:.6f} {reference.imag:+.6f}i (1/t)")
for number in (10, 20, 40):
    with_tail = green(z, a_c[:number], b_c[:number],
                      constant_tail(z, 0.0, b_inf))
    cut = green(z, a_c[:number], b_c[:number], 0.0)
    tail_error, cut_error = abs(with_tail - reference), abs(cut - reference)
    if number == 20:
        assert tail_error < 0.02 and tail_error < cut_error / 5
        shorter = with_tail
    print(f"  {number} levels: error with tail {tail_error:.2e}, "
          f"cut {cut_error:.2e} (1/t)")
longer = with_tail
change_norm = 2 * np.max(abs(b_c[20:] - b_inf))
difference = abs(longer - shorter)
bound = change_norm * np.sqrt(longer.imag * shorter.imag) / z.imag
assert difference <= bound
print(f"Tail change, 20 to 40 levels: |dG| = {difference:.2e}, "
      f"bound {bound:.2e} (1/t)")

# ---- Staggered cubic lattice: gap and alternating site energies ----
a_g, b_g = recursion(lambda v: cubic_hamiltonian(v, delta), site, depth)
assert np.max(abs(a_g - delta * (-1.0)**np.arange(depth))) < 1e-10
assert np.max(abs(b_g - b_c)) < 1e-10
print(f"Staggered lattice: a_0..a_3 = {a_g[0]:+.3f} {a_g[1]:+.3f} "
      f"{a_g[2]:+.3f} {a_g[3]:+.3f} t")
print(f"  gap {2*delta:.3f} t, outer edges +/-"
      f"{np.sqrt(delta**2 + 4*b_inf**2):.5f} t")
z_gap = 1.5 + 0.1j
mapped = np.sqrt(z_gap**2 - delta**2)
gap_reference = (z_gap + delta) / mapped * cubic_green(mapped)
g_two = green(z_gap, a_g[:keep], b_g[:keep],
              period_two_tail(z_gap, delta, b_inf))
g_one = green(z_gap, a_g[:keep], b_g[:keep],
              constant_tail(z_gap, 0.0, b_inf))
error_two, error_one = abs(g_two - gap_reference), abs(g_one - gap_reference)
assert error_two < 0.05 and error_two < error_one / 3
print(f"  z = {z_gap.real:.1f}+{z_gap.imag:.1f}i t, {keep} levels: error "
      f"period-two {error_two:.2e}, constant {error_one:.2e} (1/t)")
false_dos = []
for number in (10, 20, 30):
    value = green(0j, a_g[:number], b_g[:number],
                  constant_tail(0j, 0.0, b_inf))
    false_dos.append(-value.imag / np.pi)
    print(f"  constant tail, {number} levels: false midgap LDOS "
          f"{false_dos[-1]:.3e} (1/t)")
decay = np.log(false_dos[1] / false_dos[2]) / 10
predicted = np.arccosh(1 + delta**2 / (2 * b_inf**2))
assert abs(decay / predicted - 1) < 0.1
print(f"  decay per level: measured {decay:.4f}, formula {predicted:.4f}")
z_mid = 1e-9j
mid = green(z_mid, a_g[:keep], b_g[:keep],
            period_two_tail(z_mid, delta, b_inf))
assert abs(mid.imag) < 1e-6

# ---- Gap in an LDOS even in E: the links alternate ----
for inner, outer in ((1.0, 3.0), (0.2, 3.0)):
    squared = (outer**2 + inner**2) / 2 + (outer**2 - inner**2) / 2 * u
    positive = np.sqrt(squared)
    one_side = np.sin(theta)**2 * (1 + 0.3 * abs(squared - 4))
    a_d, b_d = measure_recursion(np.concatenate([-positive, positive]),
                                 np.concatenate([one_side, one_side]), 80)
    assert np.max(abs(a_d)) < 1e-9
    assert np.max(abs(b_d[-10::2] - (outer + inner) / 2)) < 0.01
    assert np.max(abs(b_d[-9::2] - (outer - inner) / 2)) < 0.01
    print(f"Bands +/-[{inner:.1f},{outer:.1f}]: b_79 = {b_d[78]:.5f}, "
          f"b_80 = {b_d[79]:.5f} (unit energy)")

# ---- Unsymmetric gap: variation persists ----
two_nodes = np.concatenate([-1.5 + 0.5 * u, 1.5 + 1.5 * u])
two_weights = np.concatenate([np.sin(theta)**2, np.sin(theta)**2])
a_u, b_u = measure_recursion(two_nodes, two_weights, 200)
print("Bands [-2,-1] and [0,3]: ranges of a_n and b_n (unit energy)")
ranges = []
for first, last in ((50, 100), (150, 200)):
    a_part, b_part = a_u[first:last], b_u[first:last]
    ranges.append((np.ptp(a_part), np.ptp(b_part)))
    print(f"  entries {first+1}-{last}: a {a_part.min():.4f} to "
          f"{a_part.max():.4f}, b {b_part.min():.4f} to {b_part.max():.4f}")
assert ranges[1][0] > 0.1 and ranges[1][1] > 0.05
assert ranges[1][0] > 0.9 * ranges[0][0]
assert ranges[1][1] > 0.9 * ranges[0][1]

print("PASS")
```

Output:

```
Solvable weight: a_0 = 0.700000, b_1 = 1.608571 (unit energy)
Solvable weight: a_5 = 0.400000, b_5 = 1.500000 (unit energy)
Kinked g, degree 12: epsilon = 0.01875 (no unit)
  |b_n^2/b^2-1|: max 5.83e-04, bound 3.82e-02 (no unit)
  |a_n-a|: max 5.51e-04, bound 5.86e-01 (unit energy)
Kinked g, degree 40: epsilon = 0.01025 (no unit)
  |b_n^2/b^2-1|: max 6.40e-05, bound 2.07e-02 (no unit)
  |a_n-a|: max 1.14e-04, bound 4.32e-01 (unit energy)
Convergent chain, 200 and 800 sites: largest in-band spacing 0.03158, 0.00787 (unit energy)
Simple cubic: n, b_n site orbital, a_n and b_n pair orbital (t)
   1  2.44949  -0.30961  2.38977
   2  3.00000  -0.06853  2.95596
   3  3.07318  +0.08064  3.06295
   5  3.04910  +0.03297  3.03945
  10  3.01490  +0.00832  3.01191
  20  3.00212  -0.00071  3.00147
  30  2.99905  -0.00240  2.99901
  39  3.00019  +0.00124  3.00029
Pair orbital amplitudes 0.96, 0.28: a_0 = -0.5376 t
Last 10 site links: max |b_n-3t| = 0.00377 t
LDOS moment 0: chain 1.000000, band sum 1.000000 (t^0)
LDOS moment 2: chain 6.000000, band sum 6.000000 (t^2)
LDOS moment 4: chain 90.000000, band sum 90.000000 (t^4)
LDOS moment 6: chain 1860.000000, band sum 1860.000000 (t^6)
z = 1.0+0.1i t: integral G = 0.097738 -0.438674i (1/t)
  10 levels: error with tail 5.48e-03, cut 9.11e-01 (1/t)
  20 levels: error with tail 1.98e-03, cut 3.22e-01 (1/t)
  40 levels: error with tail 2.64e-04, cut 2.04e-01 (1/t)
Tail change, 20 to 40 levels: |dG| = 1.72e-03, bound 5.29e-02 (1/t)
Staggered lattice: a_0..a_3 = +1.000 -1.000 +1.000 -1.000 t
  gap 2.000 t, outer edges +/-6.08276 t
  z = 1.5+0.1i t, 20 levels: error period-two 3.63e-03, constant 2.90e-01 (1/t)
  constant tail, 10 levels: false midgap LDOS 7.445e-03 (1/t)
  constant tail, 20 levels: false midgap LDOS 2.695e-04 (1/t)
  constant tail, 30 levels: false midgap LDOS 9.762e-06 (1/t)
  decay per level: measured 0.3318, formula 0.3318
Bands +/-[1.0,3.0]: b_79 = 1.99989, b_80 = 1.00007 (unit energy)
Bands +/-[0.2,3.0]: b_79 = 1.60011, b_80 = 1.40010 (unit energy)
Bands [-2,-1] and [0,3]: ranges of a_n and b_n (unit energy)
  entries 51-100: a 0.0142 to 0.9998, b 1.0001 to 1.4919
  entries 151-200: a 0.0185 to 1.0000, b 1.0000 to 1.4900
PASS
```
